# Flexoelectric polarisation at cracks, dislocations and tip contacts

## Question

A uniform, isotropic, centrosymmetric dielectric has Lamé constants $\lambda$ and $G$, with $G>0$ and $\lambda+G>0$, and Poisson ratio $\nu=\lambda/[2(\lambda+G)]$. At zero macroscopic electric field its polarisation is

$$P_i=\mu_{12}\,\partial_i e_{kk}+2\mu_{44}\,\partial_k e_{ik},\qquad e_{ij}=\tfrac12(\partial_i u_j+\partial_j u_i),$$

with repeated indices summed. Strains are small and there is no body force. Show by two methods that

$$\mathbf P=\mu_{\rm eff}\nabla\Theta,\qquad \mu_{\rm eff}=\mu_{12}-\mu_{44}\frac{\lambda}{G},\qquad \Theta=e_{kk},$$

and find $\mathbf P$ for the following sources.

- **Tip contact:** a normal point force $F$ presses on the free surface $z=0$ of the solid $z>0$. Here $R$ is the distance from the point of loading.
- **Edge dislocation:** the line lies along $z$, and $\mathbf u$ increases by $b\hat{\mathbf x}$ when the polar angle $\theta$ increases by $2\pi$.
- **Mode-I crack:** the near-tip field in plane strain, with stress intensity $K_I$ and traction-free faces at $\theta=\pm\pi$.
- **Screw dislocation and mode-III crack:** $\mathbf u=w(x,y)\hat{\mathbf z}$.

## Method 1: stress balance

**Step 1. Eliminate the second strain gradient.** Hooke's law is $\sigma_{ij}=\lambda\Theta\delta_{ij}+2Ge_{ij}$. Equilibrium, $\partial_k\sigma_{ik}=0$, gives

$$\lambda\,\partial_i\Theta+2G\,\partial_k e_{ik}=0\quad\Rightarrow\quad 2\,\partial_k e_{ik}=-\frac{\lambda}{G}\,\partial_i\Theta .$$

Insertion in the constitutive law gives $\mathbf P=(\mu_{12}-\mu_{44}\lambda/G)\nabla\Theta$.

**Step 2. Obtain $\Theta$ from the stress trace.** In three dimensions $\sigma_{kk}=(3\lambda+2G)\Theta$. In plane strain $\sigma_{xx}+\sigma_{yy}=2(\lambda+G)\Theta$. Also $G/(\lambda+G)=1-2\nu$.

*Contact.* Boussinesq's solution has $\sigma_{kk}=-(1+\nu)Fz/(\pi R^3)$. Since $3\lambda+2G=2(1+\nu)(\lambda+G)$,

$$\Theta=-\frac{F}{2\pi(\lambda+G)}\frac{z}{R^3}.$$

*Edge dislocation.* Volterra's solution has $\sigma_{xx}+\sigma_{yy}=-Gb\sin\theta/[\pi(1-\nu)r]$, so

$$\Theta=-\frac{b(1-2\nu)}{2\pi(1-\nu)}\frac{\sin\theta}{r}.$$

*Mode I.* The near-tip solution has $\sigma_{xx}+\sigma_{yy}=2K_I\cos(\theta/2)/\sqrt{2\pi r}$, so

$$\Theta=\frac{K_I}{(\lambda+G)\sqrt{2\pi r}}\cos\frac{\theta}{2}.$$

*Screw and mode III.* The nonzero stresses are $\sigma_{xz}$ and $\sigma_{yz}$. The trace is zero, hence $\Theta=0$.

**Step 3. Take the gradients.** In Cartesian components,

$$\mathbf P_{\rm contact}=-\frac{\mu_{\rm eff}F}{2\pi(\lambda+G)}\left(\frac{\hat{\mathbf z}}{R^3}-\frac{3z\,\mathbf R}{R^5}\right),$$

$$\mathbf P_{\rm edge}=\frac{\mu_{\rm eff}\,b(1-2\nu)}{2\pi(1-\nu)\,r^2}\,(\sin2\theta,\,-\cos2\theta),$$

$$\mathbf P_{\rm I}=-\frac{\mu_{\rm eff}K_I}{2\sqrt{2\pi}\,(\lambda+G)\,r^{3/2}}\left(\cos\frac{3\theta}{2},\,\sin\frac{3\theta}{2}\right),$$

$$\mathbf P_{\rm screw}=\mathbf P_{\rm III}=0 .$$

The magnitude is independent of $\theta$ for the edge dislocation and for the mode-I crack. On the axis below the tip, $\mathbf R=z\hat{\mathbf z}$ and

$$P_z=\frac{\mu_{\rm eff}F}{\pi(\lambda+G)z^3}.$$

## Method 2: displacement potentials

**Step 1. Write $\mathbf P$ in displacements.** From the definition of strain, $2\partial_k e_{ik}=\partial_i\Theta+\nabla^2u_i$, so

$$\mathbf P=(\mu_{12}+\mu_{44})\nabla\Theta+\mu_{44}\nabla^2\mathbf u .$$

**Step 2. Insert the Papkovich–Neuber representation.** In a source-free ball an equilibrium displacement can be written as

$$\mathbf u=\mathbf B-\frac{1}{4(1-\nu)}\nabla(\mathbf x\cdot\mathbf B+B_0),\qquad \nabla^2\mathbf B=0,\quad\nabla^2B_0=0 .$$

Because $\nabla^2(\mathbf x\cdot\mathbf B)=2\nabla\cdot\mathbf B$,

$$\Theta=\frac{1-2\nu}{2(1-\nu)}\nabla\cdot\mathbf B,\qquad \nabla^2\mathbf u=-\frac{1}{2(1-\nu)}\nabla(\nabla\cdot\mathbf B).$$

Therefore

$$\mathbf P=\frac{(1-2\nu)\mu_{12}-2\nu\mu_{44}}{2(1-\nu)}\nabla(\nabla\cdot\mathbf B)=\left(\mu_{12}-\frac{2\nu}{1-2\nu}\mu_{44}\right)\nabla\Theta .$$

With $2\nu/(1-2\nu)=\lambda/G$ the bracket is $\mu_{\rm eff}$.

**Step 3. Choose potentials that meet the source conditions.** The unit of length inside the logarithms shifts $\mathbf u$ by a constant vector and leaves the strain unchanged.

*Contact.* Take

$$\mathbf B=\frac{(1-\nu)F}{\pi GR}\hat{\mathbf z},\qquad B_0=\frac{(1-\nu)(1-2\nu)F}{\pi G}\ln(R+z).$$

Hooke's law then gives $\sigma_{zz}=-3Fz^3/(2\pi R^5)$ and $\sigma_{xz}=-3Fxz^2/(2\pi R^5)$, with $y$ replacing $x$ in $\sigma_{yz}$. These vanish on the surface away from the load. The integral of $\sigma_{zz}$ over any plane $z={\rm const}>0$ is $-F$, as required. The divergence is

$$\nabla\cdot\mathbf B=-\frac{(1-\nu)Fz}{\pi GR^3}.$$

*Edge dislocation.* Take

$$\mathbf B=-\frac b\pi\ln r\,\hat{\mathbf y},\qquad B_0=-\frac{2(1-\nu)b}{\pi}(x\theta+y\ln r).$$

Then $u_x=\dfrac{b}{2\pi}\left[\theta+\dfrac{xy}{2(1-\nu)r^2}\right]$ and $u_y$ is single-valued, so the jump is $b\hat{\mathbf x}$. The traction on a circle around the line is

$$\mathbf t=\frac{Gb}{2\pi(1-\nu)r}(-\sin2\theta,\cos2\theta).$$

It integrates to zero, so the line carries no net force. The divergence is $\nabla\cdot\mathbf B=-b\sin\theta/(\pi r)$.

*Mode I.* Take

$$\mathbf B=\frac{2(1-\nu)K_I}{G}\sqrt{\frac{r}{2\pi}}\left(\cos\frac\theta2,\sin\frac\theta2,0\right),\qquad B_0=\frac{2(1-\nu)K_I}{3G\sqrt{2\pi}}\,r^{3/2}\cos\frac{3\theta}{2}.$$

Hooke's law gives

$$\sigma_{yy}=\frac{K_I}{\sqrt{2\pi r}}\cos\frac\theta2\left(1+\sin\frac\theta2\sin\frac{3\theta}2\right),\qquad \sigma_{xy}=\frac{K_I}{\sqrt{2\pi r}}\sin\frac\theta2\cos\frac\theta2\cos\frac{3\theta}2 .$$

Both vanish at $\theta=\pm\pi$, and $\sigma_{yy}=K_I/\sqrt{2\pi r}$ at $\theta=0$. The divergence is

$$\nabla\cdot\mathbf B=\frac{2(1-\nu)K_I}{G\sqrt{2\pi r}}\cos\frac\theta2 .$$

Multiplying each divergence by $(1-2\nu)/[2(1-\nu)]$ reproduces the three dilatations of Method 1. Their gradients give the same polarisations.

*Screw and mode III.* For $\mathbf u=w(x,y)\hat{\mathbf z}$ the divergence is zero and equilibrium requires $\nabla^2w=0$. Both terms of Step 1 vanish, so $\mathbf P=0$.

## Numerical part: tip contact on an isotropic model of silicon

The compiled constants $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa (Oses 2018) are replaced by their Voigt averages:

$$G=\frac{C_{11}-C_{12}+3C_{44}}{5},\qquad \lambda=\frac{C_{11}+4C_{12}-2C_{44}}{5}.$$

This gives $G=$ 68.0 GPa and $\lambda=$ 52.5 GPa. The flexoelectric coefficients are assumed: $\mu_{12}=$ 2 × 10⁻⁹ C/m and $\mu_{44}=$ 10⁻⁹ C/m. Hence $\mu_{\rm eff}=$ 1.23 × 10⁻⁹ C/m.

The model has uniform permittivity, no free charge in its interior, and a surface held at zero potential. The divergence of the equilibrium equation gives $(\lambda+2G)\nabla^2\Theta=0$. Here $\lambda+2G>0$, so $\nabla\cdot\mathbf P=\mu_{\rm eff}\nabla^2\Theta=0$ below the surface, and zero electric field satisfies Gauss's law there.

For a force of 10⁻⁶ N, at a depth of 20 nm on the axis:

- the dilatation is $\Theta=$ −0.00330;
- the polarisation is $P_z=$ 4.06 × 10⁻⁴ C/m², directed into the solid.

Doubling the depth divides this polarisation by 8. The values belong to the model with the assumed coefficients.

## What each route assumes

**Both routes** use the linear isotropic laws for stress and polarisation, uniform coefficients, small strain, zero body force and zero macroscopic field. The stress in the balance is Hooke's stress, without strain-gradient or converse flexoelectric terms. The results hold away from the loaded point, the dislocation line and the crack tip.

**Method 1** needs $\partial_k\sigma_{ik}=0$ at the point considered. Its general law uses no displacement field, so it also holds for an incompatible elastic strain, provided that the same strain enters Hooke's law and the polarisation law. The individual fields rest on the quoted stress solutions.

**Method 2** needs a displacement whose symmetric gradient is the strain, hence a locally compatible strain. Its general law rests on the completeness of the Papkovich–Neuber representation in a source-free ball. The individual fields rest on the explicit potentials and the source conditions checked above.